# Uniqueness of the Fermi level in dilute-defect charge neutrality

A defect calculation ends with one equation, charge neutrality, for one unknown, the Fermi level. One must decide whether to bracket a root, bisect and accept the answer, or to search for further roots. The decision returns when the sample is cooled, because defects that exchanged atoms with a reservoir during growth then keep their totals. The theorem below justifies bisection in both situations, and also when complexes share a dopant.

## Setting and assumptions

Let \(E_F\) be the Fermi level measured from the valence-band edge, \(T\) the temperature and \(\beta=1/kT\). Charges \(q\) are in units of the elementary charge \(e\), so the net charge density divided by \(e\) is

\[
Q(E_F)=p-n+\sum_i q_i c_i .
\]

Here \(n\) and \(p\) are the electron and hole densities. The index \(i\) runs over defect states: a kind of defect in a given charge state. State \(i\) has concentration \(c_i\), charge \(q_i\) and formation free energy \(E_i+q_iE_F\). The term \(q_iE_F\) appears because making charge \(+q_i\) sends \(q_i\) electrons to the Fermi reservoir. The prefactor \(g_i\) is the density of sites times the degeneracy.

The assumptions are:

1. Defects are dilute and do not interact, except that a bound complex counts as a defect of its own.
2. \(T\), the band edges and all \(E_i\) are held fixed while \(E_F\) varies.
3. Each defect group is either *open*, with the chemical potentials of its atoms fixed, or *closed*, with a fixed total \(C>0\) of some conserved unit. State \(i\) of a closed group contains \(m_i>0\) such units. If the unit is the defect itself, all \(m_i=1\).
4. The bands have positive densities of states, and the carrier integrals converge.

In a closed group the total over charge states is fixed, not the concentration of each charge state.

**Theorem.** Under these assumptions every defect group contributes a charge that does not increase with \(E_F\), and \(Q\) decreases strictly. Hence \(Q=0\) has at most one root. If the bands are continued as unbounded parabolas, there is one root.

## The concentrations

Place \(N_i\) defects of state \(i\) in volume \(V\), on \(g_iV\) possible site-and-orientation choices. When dilute, they can be arranged in \(W_i=(g_iV)^{N_i}/N_i!\) ways. Stirling's formula \(\ln N!\simeq N\ln N-N\) gives

\[
\ln W_i=N_i\ln\frac{g_iV}{N_i}+N_i
=-Vc_i\left(\ln\frac{c_i}{g_i}-1\right),\qquad c_i=\frac{N_i}{V}.
\]

Subtracting \(kT\ln W_i\) from the formation free energies gives, per volume,

\[
F=\sum_i c_i\left[E_i+q_iE_F+kT\left(\ln\frac{c_i}{g_i}-1\right)\right].
\]

For an open group \(F\) is minimized freely. Since \(\partial[c(\ln(c/g)-1)]/\partial c=\ln(c/g)\), the condition is \(E_i+q_iE_F+kT\ln(c_i/g_i)=0\), so

\[
c_i=g_i\,e^{-\beta(E_i+q_iE_F)}\qquad\text{(open)}.
\]

For a closed group we minimize \(F-\mu\left(\sum_i m_ic_i-C\right)\), which gives

\[
c_i=g_i\,e^{-\beta(E_i+q_iE_F-m_i\mu)},\qquad \sum_i m_ic_i=C
\qquad\text{(closed)}.
\]

Both stationary points are minima, because \(\partial^2F/\partial c_i^2=kT/c_i>0\) and the constraint is linear. The multiplier \(\mu\) is the chemical potential of the conserved unit, relative to the reference used in \(E_i\). The sum \(\sum m_ic_i\) rises continuously from 0 to infinity as \(\mu\) runs from \(-\infty\) to \(+\infty\), so each \(E_F\) has one \(\mu\). Its slope in \(\mu\) is \(\beta\sum m_i^2c_i>0\), so by the implicit function theorem \(\mu(E_F)\) is differentiable.

## Lemma 1: carriers

Let \(f=1/(1+e^{\beta(E-E_F)})\), and let \(D_c\) and \(D_v\) be the densities of states of the two bands. Then

\[
n=\int D_c f\,dE,\qquad p=\int D_v(1-f)\,dE .
\]

Differentiating \(f\),

\[
\frac{\partial f}{\partial E_F}
=\frac{\beta e^{\beta(E-E_F)}}{(1+e^{\beta(E-E_F)})^2}
=\beta f(1-f)>0 .
\]

Therefore

\[
\frac{d(p-n)}{dE_F}=-\beta\int (D_v+D_c)\,f(1-f)\,dE<0 .
\]

The inequality is strict at any temperature above zero and does not need Boltzmann statistics.

## Lemma 2: open defects

With fixed chemical potentials, \(dc_i/dE_F=-\beta q_ic_i\). Multiplying by \(q_i\) and summing gives

\[
\frac{dQ_d}{dE_F}=-\beta\sum_i q_i^2c_i\le 0 .
\]

Raising \(E_F\) suppresses positive defects and favours negative ones. Both changes lower the charge, which is why \(q\) appears squared.

## Lemma 3: closed defects

Write \(\mu'=d\mu/dE_F\). The closed law gives

\[
\frac{dc_i}{dE_F}=-\beta c_i\,(q_i-m_i\mu') .
\]

The total does not change, so \(\sum_i m_i\,dc_i/dE_F=0\). We may therefore subtract \(\mu'\) times this zero from the slope of the charge:

\[
\frac{dQ_d}{dE_F}=\sum_i q_i\frac{dc_i}{dE_F}
=\sum_i(q_i-m_i\mu')\frac{dc_i}{dE_F}
=-\beta\sum_i c_i(q_i-m_i\mu')^2\le0 .
\]

This proves the lemma. To obtain a form without \(\mu'\), insert \(dc_i/dE_F\) into the constraint:

\[
\sum_i m_iq_ic_i-\mu'\sum_i m_i^2c_i=0
\quad\Rightarrow\quad
\mu'=\frac{\sum m_iq_ic_i}{\sum m_i^2c_i}.
\]

Expanding the square gives \(\sum q^2c-2\mu'\sum mqc+\mu'^2\sum m^2c\). With this \(\mu'\), the last term equals \(\mu'\sum mqc\) and cancels half of the middle one:

\[
\frac{dQ_d}{dE_F}=-\beta\left[\sum_i q_i^2c_i-
\frac{\left(\sum_i m_iq_ic_i\right)^2}{\sum_i m_i^2c_i}\right].
\]

The first term is the open response. The second is what conservation takes away, and it cannot exceed the first.

**One kind of defect with a fixed total.** Set all \(m_i=1\), so that \(\sum c_i=C\), and write \(\langle q\rangle=\sum q_ic_i/C\). Then

\[
\frac{dQ_d}{dE_F}=-\beta C\left(\langle q^2\rangle-\langle q\rangle^2\right).
\]

The slope is minus a variance. It vanishes if the defect has a single charge state. For two equally populated states 0 and \(+1\) the variance is \(1/4\). For a negative-U defect split equally between \(+1\) and \(-1\), with negligible neutral population, it is 1. Such a defect resists motion of \(E_F\) four times as strongly, and the sign of the slope is unchanged.

## Proof of the theorem

Adding the lemmas gives \(dQ/dE_F<0\). Two roots \(E_1<E_2\) would require \(Q(E_1)=Q(E_2)\), which a strictly decreasing function forbids. This proves uniqueness.

Existence needs the end signs. A closed group has bounded charge:

\[
|Q_d|\le\sum_i\frac{|q_i|}{m_i}\,m_ic_i\le C\max_i\frac{|q_i|}{m_i}.
\]

As \(E_F\to-\infty\), \(n\) and the open negative defects vanish, open positive defects contribute a non-negative charge, and \(p\to\infty\) for an unbounded parabolic band. Hence \(Q\to+\infty\). As \(E_F\to+\infty\) the roles are exchanged and \(Q\to-\infty\). Since \(Q\) is continuous, it crosses zero. \(\square\)

A model band with a finite number of states caps \(n\) or \(p\). If closed donors carry more charge than the capped band and all acceptors can balance, there is no root. A solver should therefore check that \(Q\) has opposite signs at the ends of its bracket. Given that, bisection finds the root.

## Remarks on the conditions

**Several conserved elements.** Let state \(i\) contain \(m_{ia}\ge0\) atoms of conserved element \(a\), at least one in all, and let each element also have an isolated defect containing one atom of it alone. The chemical potentials minimize

\[
G(\mu)=\sum_i c_i(\mu)-\beta\sum_a C_a\mu_a ,
\]

because \(\partial G/\partial\mu_a=\beta(\sum_i m_{ia}c_i-C_a)\). The isolated defects make \(G\) strictly convex and make it grow in every direction, so the minimum exists and is unique. Replacing \(m_i\mu'\) by \(\sum_a m_{ia}\mu_a'\) in Lemma 3 leaves the argument intact, since each constraint again supplies a zero. The charge stays bounded, because \(\sum_i c_i\le\sum_aC_a\). The theorem thus covers complexes of several dopants.

**Site blocking.** Suppose open states compete for \(N\) sites, so that \(c_i=Nw_i/(1+\sum_j w_j)\) with \(w_i\propto e^{-\beta q_iE_F}\). Differentiating numerator and denominator,

\[
\frac{dc_i}{dE_F}=-\beta q_ic_i+\frac{\beta c_i}{N}\sum_jq_jc_j,
\]
\[
\frac{dQ_d}{dE_F}=-\beta\left[\sum_i q_i^2c_i-\frac{(\sum_i q_ic_i)^2}{N}\right].
\]

By Cauchy–Schwarz, \((\sum qc)^2\le(\sum c)(\sum q^2c)\le N\sum q^2c\), so the sign survives. For such open states, site exclusion alone does not threaten uniqueness.

**Interactions can destroy it.** Take donors of density \(C\) with level \(\varepsilon\), and let each ionized donor make further ionization easier, in mean field, by an energy \(Jx\), where \(x\) is the ionized fraction. Ignoring spin degeneracy,

\[
x=\frac{1}{1+e^{\beta(E_F-\varepsilon-Jx)}}
\quad\Rightarrow\quad
\beta(E_F-\varepsilon)=\beta Jx-\ln\frac{x}{1-x}.
\]

Neglect holes and use Boltzmann electrons, \(n=N_ce^{\beta(E_F-E_c)}\), where \(N_c\) is the effective density of states and \(E_c\) the conduction-band edge. Neutrality \(n=xC\) gives \(\beta(E_F-\varepsilon)=a+\ln x\), with \(a=\beta(E_c-\varepsilon)+\ln(C/N_c)\). Equating the two expressions,

\[
h(x)\equiv\beta Jx-2\ln x+\ln(1-x)=a,\qquad
h'(x)=\beta J-\frac2x-\frac1{1-x}.
\]

By Cauchy–Schwarz, \(2/x+1/(1-x)\ge(\sqrt2+1)^2\approx5.83\). For \(\beta J\) up to this value \(h\) falls from \(+\infty\) to \(-\infty\), and there is one root. Above it \(h\) has a rising part, and suitable \(a\) give three. At \(a=4.85\) a numerical count finds one root for \(\beta J=0\) and three for \(\beta J=8\). They are different Fermi levels, because \(n=xC\) differs. They are not three crossings of one single-valued curve. The slope of \(\beta(E_F-\varepsilon)\) in \(x\) is \(\beta J-1/[x(1-x)]\), which changes sign once \(\beta J>4\), so \(x\) and \(Q\) are then multivalued in \(E_F\). The roots are \(x=0.147\), \(0.575\) and \(0.938\). At the first two \(\beta Jx(1-x)>1\), so iterating \(x\) at fixed \(E_F\) does not converge to them. The absence of interactions, required in assumption 1, therefore cannot simply be dropped.

**Unique does not mean well determined.** A small error \(\delta Q\) in the charge moves the root by \(\delta E_F\simeq\delta Q/|dQ/dE_F|\). If closed, fully charged defects happen to cancel one another, carriers alone supply the slope. In a wide gap at low temperature that slope is exponentially small, and \(E_F\) is then unique but very sensitive to the input.

**Numerical tests.** The slope formulas of Lemmas 2 and 3 were compared with finite differences at 1300 K for 60 random sets of five states, with charges from \(-3\) to \(+3\), \(E_i\) from 1 to 4 eV and one to three conserved atoms. The largest difference was \(4.8\times10^{-8}\) of the scale \(\beta\sum q^2c+(10^{-3}\,\text{eV}^{-1})\sum c\), whose second term avoids division by a vanishing number when nearly all defects are neutral. Forty random models, each with carriers, an open group and a closed pool, each showed one sign change of \(Q\).

## Example: n-type gallium nitride, grown and cooled

At 1300 K, \(kT=0.1120\) eV and the gap is taken as 2.8 eV. Gallium vacancies \(V\) are open. Silicon donors have a closed total of \(2\times10^{17}\) cm\(^{-3}\). Oxygen has the same total, shared among isolated donors O, pairs VO and complexes VO\(_2\) with \(m=2\). The neutral vacancy costs 3.0 eV, and its acceptor levels lie at 1.5, 1.8 and 2.3 eV. The remaining inputs, including the degeneracies, are in the program.

The root is \(E_F=2.314\) eV, which is 0.486 eV below the conduction band. The triply charged vacancy then costs

\[
3.0+(1.5+1.8+2.3)-3(2.314)=1.658\ \text{eV},
\]

and \(4.4\times10^{22}\,e^{-1.658/0.1120}\approx1.64\times10^{16}\) cm\(^{-3}\). In units of \(10^{17}\) cm\(^{-3}\), the charges are:

- ionized donors: \(1.934+1.753=3.687\);
- vacancies: \(-0.783\); VO: \(-0.242\); VO\(_2\): \(-0.031\);
- electrons: \(-2.630\); holes are negligible.

They sum to zero within rounding. The oxygen pool shows Lemma 3 at work. In units of \(10^{16}\) cm\(^{-3}\), its concentrations give \(\sum q^2c=22.60\), \(\sum mqc=14.48\) and \(\sum m^2c=20.63\), so

\[
\frac{dQ_{\rm O}}{dE_F}=-\frac{22.60-14.48^2/20.63}{0.1120}\times10^{16}
\approx-1.11\times10^{18}\ \text{cm}^{-3}\,\text{eV}^{-1}.
\]

With the oxygen chemical potential held fixed, the same concentrations would give \(-2.02\times10^{18}\). Conservation removes 45% of the response but cannot reverse it. In units of \(10^{18}\), carriers contribute \(-2.34\), vacancies \(-1.84\) and silicon \(-0.06\). Together with the \(-1.11\) of the oxygen pool the total is \(-5.34\), within rounding. A charge error of \(10^{16}\) cm\(^{-3}\) would thus move \(E_F\) by about 2 meV.

For cooling to 300 K, with a gap of 3.4 eV, the total of each defect is frozen and charge states remain free. The root is now 0.070 eV below the conduction band, about 1 eV above the highest acceptor level, so the acceptors are fully charged. In units of \(10^{16}\) cm\(^{-3}\), the donors number \(20.00+18.12=38.12\), the acceptors hold \(3(3.104)+2(1.244)+0.316=12.12\) electrons, and 11.38 donors are neutral:

\[
n=38.12-12.12-11.38\approx14.6 ,
\]

or \(1.46\times10^{17}\) cm\(^{-3}\).

Each vacancy costs three electrons wherever it sits, if all donors are ionized. An isolated one holds three. In VO it holds two and removes one donor; in VO\(_2\) it holds one and removes two. Capture of vacancies by oxygen during cooling therefore changes \(n\) only through donor occupation. At 99.9% capture it becomes \(1.52\times10^{17}\) cm\(^{-3}\), a rise of 4%.

## The model beside real material

The growth temperature, room-temperature gap, electron mass of 0.2 and permittivity of 9.5 are rough typical values for gallium nitride. The doping is in the range used in devices, but the oxygen content is high for clean epitaxial layers, and the vacancy energy was chosen low enough for compensation to matter. Carbon, hydrogen and dislocations are left out. Of the effects estimated here, the one with the highest ceiling on the cooled density is the interaction between donors, which the model treats as isolated. The total density of silicon and oxygen to the power 1/3, times the donor Bohr radius, is 0.185, not far below the rough metallic value of 0.25. Neighbouring donors then reduce the ionization energy. In the model, halving the depth at 300 K gives \(n=1.75\times10^{17}\) cm\(^{-3}\) and zero depth gives \(2.0\times10^{17}\) cm\(^{-3}\). Full ionization, \(n=2.6\times10^{17}\) cm\(^{-3}\) or 78% above the model's result, is an upper bound and not an estimate.

Other changes, each made with the remaining inputs fixed, give these cooled densities:

- Vacancy energy 0.1 eV higher or lower: 1.79 or 1.10 \(\times10^{17}\) cm\(^{-3}\).
- Electron mass 20% larger, donor depth unchanged: \(1.88\times10^{17}\) cm\(^{-3}\). If the depth grows in proportion to the mass, as for a hydrogenic donor, the value is \(1.75\times10^{17}\) cm\(^{-3}\).
- Freeze-in at 1200 K, with the gap kept at 2.8 eV: \(1.34\times10^{17}\) cm\(^{-3}\).
- Debye–Hückel screening at growth: about \(1.4\times10^{17}\) cm\(^{-3}\), a fall of 7%.

The freeze-in result runs against a simple expectation: isolated vacancies fall from 3.1 to 2.2 \(\times10^{16}\) cm\(^{-3}\), yet \(n\) falls too. Complexes account for this. The mass-action ratio \([\mathrm{VO}^{2-}]/([V^{3-}][\mathrm{O}^+])\) is proportional to \(e^{1.2\,\mathrm{eV}/kT}\), which grows by a factor of 2.4 between 1300 and 1200 K, so complexes gain more vacancies than are lost as isolated defects. The total number of vacancies rises, and each costs three electrons wherever it sits.

This comparison isolates the effect of temperature at a fixed gap. In real gallium nitride the gap also widens on cooling, by roughly 0.08 eV between 1300 and 1200 K. If the defect levels stay fixed relative to the valence band, the higher Fermi level then favours vacancies so strongly that isolated ones increase too, to about \(4\times10^{16}\) cm\(^{-3}\), and the cooled density drops to about \(0.7\times10^{17}\) cm\(^{-3}\). A quantitative freeze-in study therefore needs the temperature dependence of the gap and of the defect levels.

Screening was applied in one pass, as a constant shift of \(0.0093\,q^2\) eV for defects, with each band edge moved inward by 0.0093 eV. Constant shifts only redefine \(E_i\) and the band edges, so the theorem still holds. If the shifts are iterated with the concentrations, the defects interact and the proof no longer applies. A scan of \(Q\) over \(E_F\) is then not reliable, because \(Q\) need not be a single-valued function of \(E_F\): in this example the self-consistent shift has two solutions at \(E_F=2.3\) eV and none at 2.4 eV. It is safer to scan the shift itself. For each trial shift the theorem gives one neutral \(E_F\), and one looks for all shifts that reproduce themselves. Between 0 and 0.15 eV there is one, 0.0096 eV, and it leaves the cooled density at \(1.35\times10^{17}\) cm\(^{-3}\).

## Numbers as computed

```
Growth: T = 1300 K, kT = 0.1120 eV, gap = 2.8 eV
Use: T = 300 K, kT = 0.02585 eV, gap = 3.4 eV
Masses (m_e): electron 0.2, hole 1.5; eps_r 9.5
Sites 4.40e+22 cm^-3; donor depth 0.03 eV
Neutral vacancy formation free energy 3.0 eV
Levels above valence edge (eV): V [1.5, 1.8, 2.3], VO [1.5, 2.0], VO2 [1.7]
Binding free energy: VO 1.2 eV, VO2 2.4 eV
Totals: Si 2.00e+17, O 2.00e+17 cm^-3
Random slope sets 60, worst scaled error 4.8e-08
Random full models 40, each with one neutral point
Neutral points, J/kT = 0: 1; J/kT = 8: 3
GROWTH E_F = 2.3139 eV, below band edge 0.4861 eV
Growth n = 2.6301e+17, p = 4.451e+11 cm^-3
Vacancy q=0,-1,-2,-3 (cm^-3): 1.031e+11, 1.474e+14, 1.449e+16, 1.640e+16
Vacancy total 3.1038e+16 cm^-3
Si+ 1.9340e+17, Si0 6.598e+15 cm^-3
Isolated O+ 1.7526e+17, O0 5.979e+15 cm^-3
VO q=0,-1,-2 (cm^-3): 4.977e+11, 7.117e+14, 1.173e+16
VO2 q=0,-1 (cm^-3): 1.311e+13, 3.146e+15
Totals: O 1.8124e+17, VO 1.2443e+16, VO2 3.1591e+15 cm^-3
Sign changes of Q in scan -1.0 to 3.8 eV: 1
Q at E_F -0.1 eV from root: +2.744e+17 cm^-3
Q at E_F +0.1 eV from root: -1.437e+18 cm^-3
Slopes dQ/dE_F at root (cm^-3/eV):
  carriers -2.337e+18, vacancy -1.836e+18
  silicon -5.695e+16, oxygen pool -1.111e+18
  oxygen pool if its chemical potential were fixed -2.018e+18
  sum -5.341e+18
COOLED E_F = 3.3300 eV, below band edge 0.0700 eV
Cooled n = 1.4626e+17 cm^-3, neutral donors 1.138e+17 cm^-3
Neglected effects: growth E_F (eV), vacancies, cooled n (cm^-3)
  Debye-Huckel, one pass: 2.2991, 3.891e+16, 1.355e+17
  vacancy energy +0.1 eV: 2.3311, 1.877e+16, 1.792e+17
  vacancy energy -0.1 eV: 2.2916, 4.605e+16, 1.098e+17
  freeze-in at 1200 K: 2.3505, 2.233e+16, 1.343e+17
  electron mass +20%: 2.2987, 2.206e+16, 1.877e+17
Debye length 8.14 nm, shift for |q|=1 0.0093 eV, for |q|=3 0.0838 eV
Cooled n if oxygen captures 99.9% of vacancies 1.524e+17 cm^-3
Cooled n if all donors ionized 2.601e+17 cm^-3
Donor density^(1/3) times Bohr radius 0.185 (metallic near 0.25)
Vacancy site fraction at growth 7.1e-07
Boltzmann error in cooled n at same E_F 2.3 %
```
